# Quasi-Electric Forces and Equilibrium in a Graded-Gap Crystal

Take an electron moving along a line in a crystal whose band edge is flat but whose effective mass \(m(x)\) grows slowly to the right. With \(\hbar=1\), and energies measured from the edge, its energy is \(k^2/2m(x)\), where \(k\) is the crystal momentum. Nothing depends on time, so this energy is conserved. Its velocity is \(\dot x=k/m\), and therefore

\[
0=\frac{d}{dt}\frac{k^2}{2m(x)}
=\frac{k\dot k}{m}-\frac{k^2m'}{2m^2}\,\dot x
=\frac{k}{m}\left(\dot k-\frac{k^2}{2m}\frac{m'}{m}\right).
\]

For a moving electron the bracket must vanish:

\[
\dot k=\frac{k^2}{2m}\,(\ln m)' .
\]

There is a force although the band edge has no slope. It points towards the heavier mass. The electron nevertheless slows down as it goes there: constant \(k^2/2m\) means \(k\propto\sqrt m\), hence \(\dot x=k/m\propto1/\sqrt m\). "Force" here means the rate of change of crystal momentum, which differs from mass times acceleration when the mass depends on position.

Now let the band edge vary too. Hartree atomic units are used, with \(e=1\) and electron charge \(-1\). The crystal is lattice matched, so that grading changes the composition but not the lattice spacing. The band is nondegenerate apart from spin, isotropic near its edge, and has its edge at a fixed point of the zone, from which \(k\) is measured. Alloy disorder enters through scattering alone.

A graded chain of sites at spacing \(a\) shows how such a band leads to a wave equation. Let the hopping between neighbours be \(-t\), with \(t=1/(2ma^2)\) evaluated at the middle of each bond, and let the site energies be chosen so that

\[
(H\psi)_j=E_c(x_j)\psi_j+t_{j+1/2}(\psi_j-\psi_{j+1})+t_{j-1/2}(\psi_j-\psi_{j-1}).
\]

For constant parameters a Bloch wave has energy \(E_c+2t(1-\cos ka)\), which is \(E_c+k^2/2m\) for small \(ka\). For slowly varying parameters and a smooth \(\psi\), each difference is \(\psi_{j+1}-\psi_j\simeq a\psi'_{j+1/2}\). The two hopping terms become \(-a[(t\psi')_{j+1/2}-(t\psi')_{j-1/2}]\simeq-a^2(t\psi')'\), so

\[
H=\frac12\,p\,\frac1{m(x)}\,p+E_c(x),\qquad p=-i\frac{d}{dx}.
\]

In three dimensions the corresponding local energy is taken to be

\[
H(\mathbf r,\mathbf k)=E_c(\mathbf r)+\frac{k^2}{2m(\mathbf r)} .
\]

This form also assumes that Berry terms are absent. They are absent if spin-orbit coupling is neglected and the local crystal has time-reversal symmetry and an inversion centre that the grading does not move. Let \(u\) be the periodic part of the Bloch function of momentum \(\mathbf k\) in the uniform crystal that has the composition found at \(\mathbf r\). Each symmetry reverses \(\mathbf k\), so their product, which is antiunitary, maps the state labelled \((\mathbf r,\mathbf k)\) onto a state with the same labels. Because the centre does not move, it is the same operation for all labels, and the functions \(u\), and with them their derivatives, can be chosen invariant under it. Overlaps such as \(\langle u|\partial u\rangle\) are then real, while normalization makes them imaginary; they vanish. The first-order gradient correction to the packet energy is the imaginary part of a matrix element between derivatives of \(u\), and vanishes for the same reason. Zinc-blende alloys have no inversion centre, so for them this argument does not apply and dropping these terms is a further approximation.

The equations of motion follow from commutators. Write \(w=1/m\). Since \([p,x]=-i\),

\[
[pwp,x]=pw[p,x]+[p,x]wp=-i(pw+wp),
\]

and Ehrenfest's theorem, \(d\langle A\rangle/dt=i\langle[H,A]\rangle\), gives

\[
\frac{d\langle x\rangle}{dt}=\frac12\langle pw+wp\rangle .
\]

For the momentum, \([w,p]=iw'\) and \([E_c,p]=iE_c'\), so that \([H,p]=\tfrac i2\,pw'p+iE_c'\). Multiplication by \(i\), with \(w'=-m'/m^2\), gives

\[
\frac{d\langle p\rangle}{dt}
=-\langle E_c'\rangle+\left\langle p\,\frac{m'}{2m^2}\,p\right\rangle .
\]

Let the packet be narrow compared with the distance over which \(m\) and \(E_c'\) change, yet wide enough for its spread in \(k\) to be small compared with \(k\). The averages may then be replaced by values at the packet centre. The same calculation for each component gives

\[
\dot{\mathbf r}=\frac{\mathbf k}{m},\qquad
\dot{\mathbf k}=-\nabla E_c+\frac{k^2}{2m}\nabla\ln m .
\tag{1}
\]

These are Hamilton's equations for \(H(\mathbf r,\mathbf k)\). The factor \(k^2\) contains all components. If the grading is along \(x\), the transverse momentum is conserved, but its kinetic energy \(k_\perp^2/2m(x)\) acts as an additional potential for the motion along \(x\).

The order of \(p\) and \(w\) is not fixed by the classical energy. Another Hermitian choice is \(\frac14(p^2w+wp^2)\). From \([p,[p,w]]=-w''\) one finds \(p^2w+wp^2=2pwp-w''\), so this choice adds the potential \(-w''/4\). For a mass linear in \(x\), \(w''=2m'^2/m^3\), and the added potential has magnitude \((\ln m)'^2/(2m)\). It is of second order in the gradient, whereas the forces in (1) are of first order.

The acceleration follows from differentiating \(k_x=m\dot x\). For grading along \(x\), \(\dot k_x=m\ddot x+m'\dot x^2\), hence

\[
m\ddot x=-E_c'+\left(\frac{k^2}{2m}-\frac{k_x^2}{m}\right)(\ln m)' .
\]

With no transverse momentum the bracket is \(-k_x^2/2m\), which is the slowing found at the start.

A packet on the chain makes the size of the mass force visible. Let \(L=10000\) bohr and \(m=0.06(1+x/L)\), and take \(a=5\) bohr. A Gaussian packet with position spread 400 bohr starts at \(x=2500\) bohr with \(k=0.03\) bohr\(^{-1}\). Its momentum spread is \(1/(2\times400)=0.00125\) bohr\(^{-1}\), small compared with \(k\). The chain Hamiltonian was diagonalized to propagate the packet for 9000 atomic units of time, and \(k\) was read from the mean phase step between neighbouring sites.

With a flat edge, \(k\) rises to 0.0338 bohr\(^{-1}\) while the velocity falls from 0.399 to 0.354. The momentum ratio is 1.127, equal at this accuracy to the square root of the mass ratio between the end points. Numerical integration of (1) gives the same final \(k\) to three figures. The packet ends at 5870 bohr and the trajectory at 5881 bohr, a difference of 0.3% of the distance travelled. A deficit of this size is already present in the starting velocity, where two effects of opposite sign combine. The lattice lowers the velocity: the Bloch velocity \(\sin(ka)/(ma)\) is below \(k/m\) by the fraction \((ka)^2/6\), which is 0.4% at the start. The finite width raises it: for a position spread \(\sigma\), \(\langle w\rangle\simeq w+\sigma^2w''/2\), and with \(w''=2m'^2/m^3\) this is an increase by the fraction \(\sigma^2(\ln m)'^2\). At the start \(m=0.075\) and \((\ln m)'=8\times10^{-5}\) bohr\(^{-1}\), so the fraction is \((400\times8\times10^{-5})^2=0.1\%\). Together they lower \(k/m=0.400\) by 0.3%, to the 0.399 found.

Now let the edge rise by 0.004 hartree over the length \(L\). The edge force is \(-4\times10^{-7}\) hartree/bohr, and alone it would reduce \(k\) to \(0.03-4\times10^{-7}\times9000=0.0264\) bohr\(^{-1}\). The packet ends with 0.0298 bohr\(^{-1}\), as (1) predicts. The mass force has cancelled nearly all of the change in momentum. The velocity still falls, from 0.399 to 0.316, because the electron has both climbed the edge and become heavier.

For a valence band that is likewise nondegenerate and isotropic, the electron energy is \(E_v-k_e^2/2m_h\), with \(m_h>0\). This is a simplification: in common semiconductors heavy- and light-hole bands meet at the zone centre and need a multiband treatment. Hamilton's equations give

\[
\dot{\mathbf r}=-\frac{\mathbf k_e}{m_h},\qquad
\dot{\mathbf k}_e=-\nabla E_v-\frac{k_e^2}{2m_h}\nabla\ln m_h .
\]

A missing electron of momentum \(\mathbf k_e\) is described as a hole with \(\mathbf k_h=-\mathbf k_e\). Changing the sign gives \(\dot{\mathbf r}=\mathbf k_h/m_h\) and

\[
\dot{\mathbf k}_h=+\nabla E_v+\frac{k_h^2}{2m_h}\nabla\ln m_h .
\tag{2}
\]

The edge term changes sign between (1) and (2), but the mass term does not: each carrier has a positive kinetic energy that falls as its mass grows.

The edges include the electrostatic potential \(\phi\), so \(E_c=U_c-\phi\) and \(E_v=U_v-\phi\), where \(U_c\) and \(U_v\) are set by composition. The edge forces on an electron and a hole are

\[
-\nabla U_c+\nabla\phi,\qquad \nabla U_v-\nabla\phi .
\]

The field \(-\nabla\phi\) pushes the two carriers in opposite directions. The composition terms need not. If \(U_c\) rises and \(U_v\) falls in the same direction, both carriers are pushed towards the narrower gap. No single electric field could do this, which is why these forces are called quasi-electric.

Transport involves many carriers with different \(k\). Let \(\theta=k_{\mathrm B}T\) be uniform and the carriers nondegenerate. The local distribution at Fermi level \(F(\mathbf r)\) is

\[
f_0=\exp\left[\frac{F(\mathbf r)-H(\mathbf r,\mathbf k)}{\theta}\right].
\]

With a factor 2 for spin, the Gaussian momentum integral gives the density

\[
n=2\int\frac{d^3k}{(2\pi)^3}f_0
=2\,\frac{(2\pi m\theta)^{3/2}}{(2\pi)^3}\,e^{(F-E_c)/\theta}
=N_c\,e^{(F-E_c)/\theta},
\]

where

\[
N_c=2\left(\frac{m\theta}{2\pi}\right)^{3/2}
\]

is the effective density of states. The same Gaussian gives \(\langle k_x^2\rangle=m\theta\) for each component, so \(\langle k^2/2m\rangle=3\theta/2\). The mean of the force in (1) is therefore

\[
\langle\dot{\mathbf k}\rangle
=-\nabla E_c+\frac32\theta\nabla\ln m
=-\nabla E_c+\theta\nabla\ln N_c .
\tag{3}
\]

The last equality holds because \(N_c\propto m^{3/2}\) at uniform temperature. The density-of-states gradient is thus the thermal average of the mass force. For grading along \(x\), two thirds of it comes from the transverse kinetic energy, whose mean is \(\theta\).

To find the current, use the steady Boltzmann equation with a relaxation time \(\tau\) that may depend on position and kinetic energy:

\[
\mathbf v\cdot\nabla f+\dot{\mathbf k}\cdot\nabla_k f=-\frac{f-f_0}{\tau},
\qquad \mathbf v=\nabla_kH=\frac{\mathbf k}{m}.
\]

To leading order in gradients, \(f\) on the left may be replaced by \(f_0\). Its derivatives are \(\nabla f_0=f_0(\nabla F-\nabla H)/\theta\) and \(\nabla_kf_0=-f_0\mathbf v/\theta\). With \(\dot{\mathbf k}=-\nabla H\), the left side becomes

\[
\frac{f_0}{\theta}\left(\mathbf v\cdot\nabla F-\mathbf v\cdot\nabla H+\nabla H\cdot\mathbf v\right)
=\frac{f_0}{\theta}\,\mathbf v\cdot\nabla F .
\]

The terms in \(\nabla H\) cancel at each \(\mathbf k\), including the part from the mass gradient. Hence

\[
f-f_0=-\frac{\tau f_0}{\theta}\,\mathbf v\cdot\nabla F .
\]

This correction is odd in \(\mathbf k\), so it carries a current without changing the density. In the particle flux \(\boldsymbol\Gamma=2\int d^3k\,\mathbf v(f-f_0)/(2\pi)^3\), isotropy removes the mixed averages \(\langle\tau v_xv_y\rangle\) and makes the diagonal ones equal:

\[
\boldsymbol\Gamma=-\mu n\nabla F,\qquad
\mu=\frac{\langle\tau v_x^2\rangle}{\theta}.
\tag{4}
\]

For constant \(\tau\), \(\langle v_x^2\rangle=\theta/m\) and \(\mu=\tau/m\). An energy-dependent \(\tau\) changes the mobility \(\mu\) but not the gradient that drives the flux.

Solving the density relation for the Fermi level gives \(F=E_c+\theta\ln(n/N_c)\), so

\[
\nabla F=\nabla E_c+\theta\,\frac{\nabla n}{n}-\theta\nabla\ln N_c .
\]

Insertion in (4) yields

\[
\boldsymbol\Gamma=
\mu n\left(-\nabla E_c+\theta\nabla\ln N_c\right)-\mu\theta\nabla n .
\tag{5}
\]

The bracket is the mean force (3); the last term is diffusion. The electric current density is \(-\boldsymbol\Gamma\). For holes of density \(p_h\), the same steps starting from (2) give

\[
\boldsymbol\Gamma_h=
\mu_hp_h\left(\nabla E_v+\theta\nabla\ln N_v\right)-\mu_h\theta\nabla p_h,
\]

with \(N_v=2(m_h\theta/2\pi)^{3/2}\).

In equilibrium \(F\) is constant and (4) gives no flux. In terms of (5), the density \(n=N_ce^{(F-E_c)/\theta}\) then has the gradient

\[
\theta\nabla n=n\left(-\nabla E_c+\theta\nabla\ln N_c\right),
\]

so the pressure gradient balances the mean force. If the density-of-states term were left out of (5) while the density kept its equilibrium form, a flux \(-\mu n\theta\nabla\ln N_c\) would remain. The flat edge shows this plainly. There \(n\propto m^{3/2}\), because a heavier mass offers more states within an energy \(\theta\) of the edge. Diffusion drives electrons away from the heavy side, and the mass force drives them back at the same rate.

A numerical case shows the sizes. Keep the conduction edge and mass used for the packet, with \(E_c=0\) at \(x=0\), and set \(\theta=0.001\) hartree, or 316 K. Let \(F=-0.004\) hartree and \(\tau=2000\) atomic units. These are round model parameters. At the midpoint \(E_c=0.002\) hartree, \(m=0.09\), and \((\ln m)'=6\times10^{-6}/0.09=6.67\times10^{-5}\) bohr\(^{-1}\). The density-of-states force is

\[
\frac32\times0.001\times6.67\times10^{-5}
=1.0\times10^{-7}\ \text{hartree/bohr}.
\]

Added to the edge force of \(-4.0\times10^{-7}\), it gives a mean force of \(-3.0\times10^{-7}\) hartree/bohr. Divided by the elementary charge, this is \(-1.54\) kV/cm. In this model the mass gradient removes a quarter of the edge force. The share depends on the alloy. In direct-gap AlGaAs the edge rises much more for the same relative change in mass, and the share is only about 5% at this temperature. In a narrow-gap alloy such as HgCdTe, where the mass follows a small gap, it can be comparable to the model value. The ordering potential is \(2.5\times10^{-8}\) hartree here, negligible beside \(\theta\).

For the holes let \(E_v\) fall by 0.002 hartree over \(L\), while \(m_h\) rises from 0.2 to 0.3. At the midpoint the edge force is \(-2.0\times10^{-7}\) and the density-of-states force is \(1.5\times0.001\times10^{-5}/0.25=6\times10^{-8}\), in hartree/bohr. Their sum is \(-1.4\times10^{-7}\) hartree/bohr. Both carriers are pushed to the left, towards the narrower gap, and for both the mass gradient weakens the push.

The equilibrium electron density can be found without using \(N_c\). A chain with \(a=10\) bohr was diagonalized with \(k_\perp^2/2m(x)\) added to its site energies. The Boltzmann-weighted densities of its eigenstates were then integrated over transverse momentum by eight-point Gauss–Laguerre quadrature. The result at the midpoint is \(2.69\times10^{-10}\) bohr\(^{-3}\), or \(1.82\times10^{15}\) cm\(^{-3}\). Its logarithmic gradient is \(-2.999\times10^{-4}\) bohr\(^{-1}\), against \(-3.000\times10^{-4}\) from the mean force divided by \(\theta\).

Between 2000 and 8000 bohr the density differs from \(N_ce^{(F-E_c)/\theta}\) by at most 0.14% of the latter. The finite spacing accounts for nearly all of this. The cosine band lies below the parabola by \(a^2k_x^4/(24m)\), which raises the Boltzmann factor by the fraction \(a^2k_x^4/(24m\theta)\). Since \(\langle k_x^4\rangle=3m^2\theta^2\), the density rises by the fraction \(a^2m\theta/8\). At 8000 bohr, where \(m=0.108\), this is 0.135%.

The mobility is \(\mu=2000/0.09=2.22\times10^4\) atomic units. With the density and gradient from the diagonalization, the terms of (5) are, in atomic units of flux,

\[
\begin{aligned}
-\mu nE_c'&=-2.392\times10^{-12},\\
\mu n\theta(\ln N_c)'&=+0.598\times10^{-12},\\
-\mu\theta n'&=+1.793\times10^{-12}.
\end{aligned}
\]

They cancel to within about 0.1% of the middle term. Without that term the remaining flux is \(-0.598\times10^{-12}\), a flow of electrons to the left. Because their charge is negative, this would be an electric current to the right of about 140 A/cm\(^2\), in a crystal at equilibrium.

Equation (5) has the limits of its assumptions. The band was taken as parabolic. The packet above starts 0.006 hartree, or 0.16 eV, above the edge, an energy at which real conduction bands are noticeably nonparabolic. For a nonparabolic band, (4) and (5) keep their form if \(N_c\) is defined by the momentum integral of the Boltzmann factor over the actual band, but \(N_c\) is then no longer proportional to \(m^{3/2}\), and \(\frac32\theta\nabla\ln m\) no longer gives the mean force exactly; the departure is largest for narrow gaps. The thermal speed \(\sqrt{\theta/m}\) along \(x\) is about 0.105 here, so an electron travels about \(0.105\times2000=210\) bohr between collisions. This is short compared with the local length \(1/(\ln m)'=15000\) bohr of the mass grading. The more restrictive comparison is with \(\theta/E_c'=2500\) bohr, the distance over which the edge rises by \(\theta\); the path is about a twelfth of it. At an abrupt interface no such separation of lengths exists: the packet picture and the local distribution both fail, and reflection and tunnelling must be treated.

Collisions must also be rare enough for the level broadening \(1/\tau\) to be small compared with \(\theta\). Here \(1/\tau=\theta/2\), so the separate fluxes computed above are illustrative rather than accurate. A longer \(\tau\) would meet this condition, but it would also lengthen the path and call for a gentler grading. The absence of flux in equilibrium does not depend on \(\tau\).

If the temperature varies, \(\nabla f_0\) gains the term \(f_0(H-F)\nabla\theta/\theta^2\). It drives a thermoelectric flux even when \(F\) is constant, so \(-\mu n\nabla F\) is no longer the whole flux.

For a degenerate electron gas, let \(f_0\) be the Fermi function of \((H-F)/\theta\). Both of its gradients are then proportional to \(\partial f_0/\partial H\), and the left side of the Boltzmann equation becomes \(-(\partial f_0/\partial H)\,\mathbf v\cdot\nabla F\). The terms in \(\nabla H\) cancel as before, and constant \(F\) still gives zero current. What changes is the separation into drift and diffusion: \(n\) is no longer \(N_ce^{(F-E_c)/\theta}\), and the mean kinetic energy is no longer \(3\theta/2\). The mass force in (1) remains, but its average must be taken with the Fermi distribution.
